\section{The unperturbed-field assumption in the response to a buried index change}
\label{app:field}

\subsection{Conventions and the relation before approximation}

The time factor is $\exp(-i\omega t)$, and $z$ increases from the ambient into the stack, whose surface lies at $z=0$. The media are nonmagnetic, isotropic and laterally uniform. For s polarisation the electric field is $E(z)\exp(ik_xx)$ along $y$, with
\begin{equation}
E''+\left[k_0^2\varepsilon(z)-k_x^2\right]E=0 .
\label{eq:wave}
\end{equation}
Here $k_0=2\pi/\lambda$ is the vacuum wavenumber, $\varepsilon$ is the relative permittivity and a prime on a field denotes $d/dz$. Both $E$ and $E'$ are continuous at interfaces. In the lossless ambient, with normal wavenumber $q_0>0$,
\begin{equation}
E=e^{iq_0z}+r\,e^{-iq_0z},\qquad z<0 ,
\label{eq:ambient}
\end{equation}
and in the substrate $E$ is a purely transmitted wave.

Let the permittivity change by a bounded $\delta\varepsilon(z)$ that vanishes outside $0\le z\le Z$. The field becomes $E_1$ and the reflectance amplitude becomes $r_1=r+\delta r$, at the same incident amplitude. Multiplying the equation for $E_1$ by $E$, multiplying that for $E$ by $E_1$, and subtracting gives
\begin{equation}
\left(EE_1'-E_1E'\right)'=-k_0^2\,\delta\varepsilon\,E\,E_1 .
\label{eq:cross}
\end{equation}
Integrate from $0$ to a point in the substrate beyond $Z$. There $E$ and $E_1$ are proportional to the same transmitted wave, so the bracket vanishes. At $z=0$, Eq.~\eqref{eq:ambient} gives $EE_1'-E_1E'=-2iq_0\,\delta r$. Hence
\begin{equation}
\delta r=\frac{ik_0^2}{2q_0}\int_0^Z\delta\varepsilon(z)\,E(z)\,E_1(z)\,dz .
\label{eq:exact}
\end{equation}
No expansion in $\delta\varepsilon$ has been made so far.

\subsection{Where the assumption enters}

The assumption is that the field inside the altered region is the field of the unaltered stack. It replaces $E_1$ by $E$ in Eq.~\eqref{eq:exact} and yields the first-order response
\begin{equation}
\delta r^{(1)}=\frac{ik_0^2}{2q_0}\int_0^Z\delta\varepsilon(z)\,E(z)^2\,dz .
\label{eq:first}
\end{equation}
The integrand contains $E^2$, not $|E|^2$. Since Eq.~\eqref{eq:exact} is linear in $E_1$, the first correction follows from the first change of the field itself.

\subsection{The first correction}

Let $U(z)$ solve Eq.~\eqref{eq:wave} for the unaltered stack with $U=e^{-iq_0z}$ in the ambient. The Wronskian $UE'-U'E$ is independent of $z$, and its value at $z=0$ is $2iq_0$. The function
\begin{equation}
G(z,z')=\frac{i}{2q_0}\,U(z_<)\,E(z_>),
\label{eq:green}
\end{equation}
with $z_<$ and $z_>$ the smaller and larger of $z$ and $z'$, is continuous at $z=z'$, and its $z$ derivative jumps there by $-1$. It thus satisfies
\begin{equation}
\left[\partial_z^2+k_0^2\varepsilon(z)-k_x^2\right]G(z,z')=-\delta(z-z')
\end{equation}
and is outgoing on both sides. The difference $E_1-E$ is also outgoing on both sides and has the source $-k_0^2\,\delta\varepsilon\,E_1$. A homogeneous solution outgoing on both sides would be proportional to both $U$ and $E$; the nonzero Wronskian excludes it. Therefore
\begin{equation}
E_1(z)=E(z)+k_0^2\int_0^Z G(z,z')\,\delta\varepsilon(z')\,E_1(z')\,dz' .
\label{eq:integral}
\end{equation}

Write $\delta\varepsilon=\eta g$ with a fixed bounded profile $g$. Since $G$ is bounded on the finite interval, iteration of Eq.~\eqref{eq:integral} converges for sufficiently small $|\eta|$. Replacing $E_1$ by $E$ under this integral leaves an error of order $\eta^2$ in the field. Substitution into Eq.~\eqref{eq:exact} gives the second-order term. Its two orderings of $z$ and $z'$ contribute equally, so
\begin{equation}
\delta r^{(2)}=-\frac{k_0^4}{2q_0^2}\int_0^Z\!dz\,\delta\varepsilon(z)E(z)^2
\int_0^z\!dz'\,\delta\varepsilon(z')U(z')E(z') .
\label{eq:second}
\end{equation}
The total is $\delta r=\delta r^{(1)}+\delta r^{(2)}+O(\eta^3)$.

\subsection{A buried SiGe layer}

Consider air, a Si cap of thickness $h=$ 10 nm, a Si$_{1-X}$Ge$_X$ layer of thickness $d=$ 40 nm and a semi-infinite Si substrate. The wavelength is 800 nm, the angle of incidence is 60 degrees, and the nominal Ge fraction is $X=$ 0.30. The composition is in error by $\delta X=$ 0.02 throughout the layer, at unchanged thicknesses.

The optical model is assumed: the ambient has permittivity 1, Si has the real permittivity $\varepsilon_{\rm Si}=$ 13.6, and the layer has $\varepsilon=\varepsilon_{\rm Si}+bX$ with assumed real slope $b=$ 5. Thus $\delta\varepsilon=b\,\delta X=$ 0.100. All results below belong to this model.

Let $q_s$ and $q$ be the normal wavenumbers in Si and in the nominal layer, and let $s=z-h$. Continuation of $U$ through the cap gives
\begin{align}
U(h)&=\cos q_sh-\frac{iq_0}{q_s}\sin q_sh, \\
U'(h)&=-q_s\sin q_sh-iq_0\cos q_sh .
\end{align}
Within the layer,
\begin{align}
U&=U(h)\cos qs+\frac{U'(h)}{q}\sin qs, \\
E&=E_b\left[\cos q(d-s)-\frac{iq_s}{q}\sin q(d-s)\right].
\end{align}
The Wronskian at the lower interface, where $U=U_b$, $U'=U_b'$ and $E'=iq_sE_b$, fixes
\begin{equation}
E_b=\frac{2iq_0}{iq_sU_b-U_b'} .
\end{equation}
For uniform $\delta\varepsilon$ the relative correction is
\begin{equation}
\gamma=\frac{\delta r^{(2)}}{\delta r^{(1)}}
=\frac{ik_0^2\,\delta\varepsilon}{q_0}\,
\frac{\displaystyle\int_0^d E(s)^2\int_0^s U(s')E(s')\,ds'\,ds}
{\displaystyle\int_0^d E(s)^2\,ds} .
\label{eq:gamma}
\end{equation}

The magnitudes are $|\delta r^{(1)}|=$ 0.00132 and $|\delta r^{(2)}|=$ 7.50 × 10⁻⁶. Their ratio is $|\gamma|=$ 0.567\%, below one percent. The part of $\delta r$ left after both orders is 0.0030\% of $|\delta r^{(1)}|$, as found by subtracting both terms from Eq.~\eqref{eq:exact}, evaluated with the field $E_1$ of the altered stack.

Equation~\eqref{eq:gamma} makes $\gamma$ proportional to $\delta X$. Table~\ref{tab:size} compares $|\gamma|$ with the full relative deviation $|\delta r/\delta r^{(1)}-1|$, which includes all higher orders.

\begin{table}[h]
\centering
\caption{Error of the first-order response in the model stack.}
\label{tab:size}
\begin{tabular}{ccc}
\hline
$\delta X$ & $|\gamma|$ (\%) & Full deviation (\%) \\
\hline
0.02 & 0.567 & 0.565 \\
0.05 & 1.42 & 1.40 \\
0.10 & 2.83 & 2.78 \\
\hline
\end{tabular}
\end{table}

The correction also has a consequence for the inferred composition. Let $\delta r^{(1)}=K\,\delta X$, and fit a real composition error $\xi$ to the complex amplitude change by minimising $|\delta r-K\xi|^2$. Through second order, $\delta r=K\,\delta X(1+\gamma)$, so the minimum lies at
\begin{equation}
\xi=\delta X\left(1+\operatorname{Re}\gamma\right).
\end{equation}
For $\delta X=$ 0.02 the resulting shift is $\xi-\delta X=$ −8.64 × 10⁻⁵ in Ge fraction. The imaginary part of $\gamma$ contributes to the fit residual but does not shift $\xi$ at this order.